# Does a broadened alloy interface prove bulk interdiffusion?: test program

```python
"""
Result under test: exchange between a growing surface and its immediate
sublayer, without bulk diffusion, produces a broad composition tail.
For dilute solute the tail is geometric, with ratio p per monolayer.

up, down : exchange rates of a solute atom toward / away from the surface
tau      : time per monolayer; each monolayer is deposited all at once, then
           exchanges for tau (a steady flux gives a smaller p, above all
           at 400 C or 10 layers/s)
p        : probability that a sublayer atom ends the period on the surface
q        : probability that a newly deposited atom stays on the surface
x0       : deposited solute fraction in the alloy layers
Layer 0 is the last host layer; nominal alloy layers are 1 to n_well.
"""
import math
import random
import numpy as np
from scipy.constants import k as boltzmann, e as charge
from scipy.linalg import expm
from scipy.optimize import curve_fit
from scipy.special import erfc

K_EV = boltzmann / charge


def arrhenius(barrier, celsius, prefactor=1e13):
    return prefactor * math.exp(-barrier / (K_EV * (celsius + 273.15)))


def probabilities(up, down, tau):
    fraction = up / (up + down)
    memory = math.exp(-(up + down) * tau)
    return fraction * (1 - memory), fraction + (1 - fraction) * memory


def grow(x0, up, down, tau, n_well, n_total, steps=400):
    """Integrate the site-blocking exchange equation layer by layer.

    Site occupations are taken as uncorrelated (rapid lateral mixing).
    """
    layers = [0.0]
    surface_history = [0.0]
    dt = tau / steps
    for n in range(1, n_total + 1):
        surface = x0 if n <= n_well else 0.0
        total = layers[-1] + surface

        def rate(s):
            b = total - s
            return up * b * (1 - s) - down * s * (1 - b)

        for _ in range(steps):
            k1 = rate(surface)
            k2 = rate(surface + 0.5 * dt * k1)
            k3 = rate(surface + 0.5 * dt * k2)
            k4 = rate(surface + dt * k3)
            surface += dt * (k1 + 2 * k2 + 2 * k3 + k4) / 6
        layers[-1] = total - surface
        layers.append(surface)
        surface_history.append(surface)
    return np.array(layers), np.array(surface_history)


def dilute_profile(x0, p, q, n_well, n_total):
    j = np.arange(n_total + 1)
    return np.where(j < n_well, x0 * (1 - q * p**j),
                    q * x0 * (1 - p**n_well) * p**(j - float(n_well)))


def atom_displacements(up, down, tau, samples, seed):
    """Follow random exchange histories of isolated solute atoms."""
    rng = random.Random(seed)
    result = []
    for _ in range(samples):
        period = 0
        on_surface = True
        while True:
            remaining = tau
            while True:
                wait = rng.expovariate(down if on_surface else up)
                if wait > remaining:
                    break
                remaining -= wait
                on_surface = not on_surface
            if not on_surface:
                result.append(period - 1)
                break
            period += 1
            on_surface = False
    return np.array(result)


def moments(position, composition):
    weight = composition / composition.sum()
    mean = np.sum(weight * position)
    var = np.sum(weight * (position - mean)**2)
    third = np.sum(weight * (position - mean)**3)
    return mean, var, third


def edge_width(profile, x0, n_well):
    """Upper-edge 90-10 width in layers, interpolating log composition."""
    j = np.arange(n_well - 1, n_well + 60)
    logs = np.log(profile[j] / x0)
    at = np.interp([math.log(0.1), math.log(0.9)], logs[::-1], j[::-1])
    return at[0] - at[1]


# Illustrative barriers, chosen to give p near 0.8 at 500 C, a rough value for
# InGaAs/GaAs; p is sensitive to their difference, and the 400 C case is not a
# prediction of how much a real InGaAs interface sharpens on cooling
temperature = 500.0
barrier_up, barrier_down = 1.8, 1.9
tau = 1.0
x0 = 0.05
n_well, n_cap = 40, 100
n_total = n_well + n_cap
spacing = 0.5653 / 2  # nm, GaAs (001) monolayer
up = arrhenius(barrier_up, temperature)
down = arrhenius(barrier_down, temperature)
p, q = probabilities(up, down, tau)
up_cold = arrhenius(barrier_up, 400.0)
down_cold = arrhenius(barrier_down, 400.0)
p_cold, q_cold = probabilities(up_cold, down_cold, tau)
p_fast, q_fast = probabilities(up, down, 0.1)

# Single-atom histories against the displacement law
samples = 20000
mc_means = []
for u, d, pp, qq, seed in ((up, down, p, q, 11),
                          (up_cold, down_cold, p_cold, q_cold, 12)):
    shifts = atom_displacements(u, d, tau, samples, seed)
    for shift in range(-1, 9):
        expected = 1 - qq if shift == -1 else qq * (1 - pp) * pp**shift
        error = math.sqrt(expected * (1 - expected) / samples)
        assert abs(np.mean(shifts == shift) - expected) < 5 * error + 2e-4
    mean_law = -1 + qq / (1 - pp)
    var_law = qq * (1 + pp - qq) / (1 - pp)**2
    assert abs(shifts.mean() - mean_law) < 5 * math.sqrt(var_law / samples)
    mc_means.append(shifts.mean())

# Nonlinear integration in its dilute limit against the closed profile
tiny = 1e-6
for u, d, pp, qq in ((up, down, p, q),
                     (up_cold, down_cold, p_cold, q_cold)):
    numerical, _ = grow(tiny, u, d, tau, n_well, n_total)
    closed = dilute_profile(tiny, pp, qq, n_well, n_total)
    assert np.max(np.abs(numerical[:-1] - closed[:-1])) < 1e-4 * tiny
    assert abs(numerical.sum() / (n_well * tiny) - 1) < 1e-10
    mean, var, third = moments(np.arange(n_total + 1), numerical)
    assert abs(mean - ((n_well + 1) / 2 - 1 + qq / (1 - pp))) < 1e-3
    expected_var = ((n_well**2 - 1) / 12
                    + qq * (1 + pp - qq) / (1 - pp)**2)
    assert abs(var / expected_var - 1) < 1e-4
    if u == up:
        dilute = numerical
        third_law = p * (1 + p) / (1 - p)**3
        assert abs(third / third_law - 1) < 2e-3
width_law = math.log(9) / math.log(1 / p)
assert abs(edge_width(dilute, tiny, n_well) - width_law) < 2e-3

# Finite-composition example and a stronger site-blocking case
profile, surface = grow(x0, up, down, tau, n_well, n_total)
linear = dilute_profile(x0, p, q, n_well, n_total)
rich, rich_surface = grow(0.20, up, down, tau, n_well, n_total)
early_ratio = rich[n_well + 1] / rich[n_well]
late_ratio = rich[n_well + 61] / rich[n_well + 60]
assert abs(late_ratio - p) < 1e-3
assert abs(early_ratio - p) > 10 * abs(late_ratio - p)
layer = np.arange(n_total + 1)
mean_ex, var_ex, third_ex = moments(layer, profile)
skew_ex = third_ex / var_ex**1.5
assert skew_ex > 0

# Misreading the exchange-only upper edge as a diffusion edge
fit_layers = np.arange(20, 81)


def diffusion_edge(j, centre, width):
    return 0.5 * x0 * erfc((j - centre) / (math.sqrt(2) * width))


fit, _ = curve_fit(diffusion_edge, fit_layers, profile[fit_layers],
                   p0=(n_well + 2.0, 5.0))
centre, sigma = fit[0], abs(fit[1])
residual = profile[fit_layers] - diffusion_edge(fit_layers, centre, sigma)
rms_residual = math.sqrt(np.mean(residual**2))
far = n_well + 20
far_fit = diffusion_edge(far, centre, sigma)
assert rms_residual < 0.005
assert profile[far] > 5 * far_fit
hot_time = n_cap * tau
false_d = (sigma * spacing * 1e-7)**2 / (2 * hot_time)

# Independent bulk-diffusion control: hops between all adjacent layers of a
# finished well, so both edges spread for the same time; diffusion during growth
# would act longer on the lower edge and leave a slight negative skewness
grid = np.arange(-60, n_total + 1)
size = len(grid)
hops = (np.diag(-2 * np.ones(size)) + np.diag(np.ones(size - 1), 1)
        + np.diag(np.ones(size - 1), -1))
hops[0, 0] = hops[-1, -1] = -1
box = np.where((grid >= 1) & (grid <= n_well), x0, 0.0)
diffused = expm(0.5 * sigma**2 * hops) @ box
mean_df, var_df, third_df = moments(grid, diffused)
skew_df = third_df / var_df**1.5
assert abs(mean_df - (n_well + 1) / 2) < 1e-6
assert abs(var_df - (n_well**2 - 1) / 12 - sigma**2) < 1e-5
assert abs(skew_df) < 1e-6
upper = (grid >= 20) & (grid <= 80)
edge = diffusion_edge(grid[upper], n_well + 0.5, sigma)
assert np.max(np.abs(diffused[upper] - edge)) < 0.01 * x0
below_diffused = diffused[grid == -5][0]

# Rough sizes of neglected effects
reference_d = 1e-16  # cm2/s at 850 C, rough
bulk = []
for activation in (2.0, 3.0):
    d_bulk = reference_d * math.exp(-activation / K_EV
                                    * (1 / (temperature + 273.15)
                                       - 1 / (850 + 273.15)))
    bulk.append((d_bulk, math.sqrt(2 * d_bulk * hot_time) * 1e7))
assert bulk[0][1] < 0.1 * sigma * spacing
desorption = arrhenius(2.5, temperature)
loss_bound = desorption * tau * (1 + q / (1 - p))
exchange_var = q * (1 + p - q) / (1 - p)**2
rough_sigma = math.sqrt(exchange_var + 1)
strain_change = x0 * 0.072 * 1.9

print(f"Temperature: {temperature:.0f} C; time per layer: {tau:.1f} s")
print(f"Barriers up, down: {barrier_up:.1f}, {barrier_down:.1f} eV")
print(f"Monolayer spacing: {spacing:.4f} nm")
print(f"Deposited In: {100*x0:.1f} %; well: {n_well} layers")
print(f"Well thickness: {n_well*spacing:.2f} nm; cap: {n_cap} layers")
print(f"Exchange rates up, down: {up:.2f}, {down:.2f} 1/s")
print(f"500 C, 1 layer/s: p = {p:.4f}, q = {q:.4f}")
print(f"500 C, 10 layers/s: p = {p_fast:.4f}, q = {q_fast:.4f}")
print(f"400 C rates up, down: {up_cold:.4f}, {down_cold:.4f} 1/s")
print(f"400 C, 1 layer/s: p = {p_cold:.4f}, q = {q_cold:.4f}")
print(f"Dilute tail length, 500 C: {spacing/math.log(1/p):.3f} nm")
print(f"Dilute tail length, 400 C: {spacing/math.log(1/p_cold):.3f} nm")
print(f"Dilute 90-10 width: {width_law:.2f} layers")
print(f"Dilute 90-10 width: {width_law*spacing:.2f} nm")
width_actual = edge_width(profile, x0, n_well) * spacing
print(f"Site-blocking 90-10 width: {width_actual:.2f} nm")
print(f"Mean atom shift, formula: {-1+q/(1-p):.3f} layers")
print(f"Mean atom shift, random histories: {mc_means[0]:.3f} layers")
print(f"Atom displacement variance: {exchange_var:.2f} layers^2")
print(f"Surface In at well end, dilute: {100*q*x0*(1-p**n_well)/(1-p):.2f} %")
print(f"Surface In at well end, full: {100*surface[n_well]:.2f} %")
print(f"Largest dilute-profile error: {100*np.max(abs(profile-linear)):.3f} % In")
for j in (0, 1, 5, 20, 39, 40, 45, 50, 60):
    print(f"Layer {j}: full {100*profile[j]:.4f}, "
          f"dilute {100*linear[j]:.4f} % In")
print(f"False diffusion-fit sigma: {sigma*spacing:.3f} nm")
print(f"False edge shift from nominal: {(centre-n_well-0.5)*spacing:.3f} nm")
print(f"Fit residual rms: {100*rms_residual:.3f} % In")
print(f"Fit residual maximum: {100*np.max(abs(residual)):.3f} % In")
print(f"False diffusion coefficient: {false_d:.2e} cm2/s")
print(f"Layer 60: exchange {100*profile[far]:.4f}, fit {100*far_fit:.2e} % In")
print(f"Skewness: exchange {skew_ex:.4f}, diffusion {abs(skew_df):.4f}")
print(f"Layer -5: exchange 0 (frozen), diffusion {100*below_diffused:.3f} % In")
print(f"20% In: surface at well end {100*rich_surface[n_well]:.2f} %")
print(f"20% In tail ratios: early {early_ratio:.4f}, late {late_ratio:.4f}")
print(f"Rough reference bulk D at 850 C: {reference_d:.1e} cm2/s")
for activation, values in zip((2.0, 3.0), bulk):
    print(f"Bulk barrier {activation:.1f} eV: D {values[0]:.2e} cm2/s, "
          f"spread {values[1]:.5f} nm")
print(f"Desorption loss bound (2.5 eV barrier): {100*loss_bound:.3f} %")
print(f"Exchange sigma: {math.sqrt(exchange_var):.3f} layers")
print(f"With 1-layer rms roughness: {rough_sigma:.3f} layers")
print(f"Rough strained-spacing change: {100*strain_change:.2f} %")
print("PASS")
```

It prints:

```
Temperature: 500 C; time per layer: 1.0 s
Barriers up, down: 1.8, 1.9 eV
Monolayer spacing: 0.2827 nm
Deposited In: 5.0 %; well: 40 layers
Well thickness: 11.31 nm; cap: 100 layers
Exchange rates up, down: 18.48, 4.12 1/s
500 C, 1 layer/s: p = 0.8177, q = 0.8177
500 C, 10 layers/s: p = 0.7324, q = 0.8367
400 C rates up, down: 0.3339, 0.0596 1/s
400 C, 1 layer/s: p = 0.2761, q = 0.9508
Dilute tail length, 500 C: 1.405 nm
Dilute tail length, 400 C: 0.220 nm
Dilute 90-10 width: 10.92 layers
Dilute 90-10 width: 3.09 nm
Site-blocking 90-10 width: 2.77 nm
Mean atom shift, formula: 3.486 layers
Mean atom shift, random histories: 3.438 layers
Atom displacement variance: 24.61 layers^2
Surface In at well end, dilute: 22.42 %
Surface In at well end, full: 19.10 %
Largest dilute-profile error: 0.354 % In
Layer 0: full 0.9356, dilute 0.9114 % In
Layer 1: full 1.7330, dilute 1.6567 % In
Layer 5: full 3.7432, dilute 3.5052 % In
Layer 20: full 4.9759, dilute 4.9270 % In
Layer 39: full 4.9999, dilute 4.9984 % In
Layer 40: full 3.8551, dilute 4.0873 % In
Layer 45: full 1.2158, dilute 1.4943 % In
Layer 50: full 0.4236, dilute 0.5463 % In
Layer 60: full 0.0553, dilute 0.0730 % In
False diffusion-fit sigma: 0.957 nm
False edge shift from nominal: 0.575 nm
Fit residual rms: 0.189 % In
Fit residual maximum: 0.742 % In
False diffusion coefficient: 4.58e-17 cm2/s
Layer 60: exchange 0.0553, fit 6.28e-07 % In
Skewness: exchange 0.1234, diffusion 0.0000
Layer -5: exchange 0 (frozen), diffusion 0.257 % In
20% In: surface at well end 52.86 %
20% In tail ratios: early 0.7016, late 0.8177
Rough reference bulk D at 850 C: 1.0e-16 cm2/s
Bulk barrier 2.0 eV: D 8.66e-21 cm2/s, spread 0.01316 nm
Bulk barrier 3.0 eV: D 8.05e-23 cm2/s, spread 0.00127 nm
Desorption loss bound (2.5 eV barrier): 0.277 %
Exchange sigma: 4.961 layers
With 1-layer rms roughness: 5.061 layers
Rough strained-spacing change: 0.68 %
PASS
```
